# Eliminating one zero-current Büttiker probe from a two-contact coherent channel: a program that tests the result

```python
"""
Result under test: a coherent channel with contacts S, D and one zero-current
Buttiker probe P has the effective transmission
    T_eff = T_SD + T_SP*T_PD/(T_PS + T_PD),
where T_ij is the transmission from j to i with the probe attached.
Zero probe current at every energy is the elastic probe. Zero integrated
current is the inelastic probe: in linear response the same form then holds
for thermally averaged transmissions.
Symbols: G retarded Green function, Gamma contact width, f occupation,
tau scattering time, L channel length, a mesh step, t hopping energy.
Energies are in eV and lengths in nm unless a name says otherwise.
The example is a one-mode InP wire; its material values are rough.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

q_e, hbar, m_e = const.e, const.hbar, const.m_e
G_UNIT = 2 * q_e**2 / const.h

# ---- General multimode test without time-reversal symmetry ----
rng = np.random.default_rng(7)


def random_width(size, rank):
    b = rng.normal(size=(size, rank)) + 1j * rng.normal(size=(size, rank))
    return 0.3 * b @ b.conj().T


size = 6
h = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
h = (h + h.conj().T) / 2
widths = {"S": random_width(size, 2), "D": random_width(size, 2),
          "P": random_width(size, 3)}
green = np.linalg.inv(0.3 * np.eye(size) - h + 0.5j * sum(widths.values()))
spectral = 1j * (green - green.conj().T)


def trans(i, j):
    return np.trace(widths[i] @ green @ widths[j] @ green.conj().T).real


def negf_current(contact, occupations):
    inflow = sum(widths[c] * occupations[c] for c in widths)
    filled = green @ inflow @ green.conj().T
    return np.trace(widths[contact]
                    @ (occupations[contact] * spectral - filled)).real


for i in "SDP":
    others = [j for j in "SDP" if j != i]
    assert abs(sum(trans(i, j) - trans(j, i) for j in others)) < 1e-10
assert abs(trans("S", "P") - trans("P", "S")) > 1e-4
f_s, f_d = 0.9, 0.2
f_p = brentq(lambda f: negf_current("P", {"S": f_s, "D": f_d, "P": f}),
             0, 1, xtol=1e-15)
occ = {"S": f_s, "D": f_d, "P": f_p}
general = (trans("S", "D") + trans("S", "P") * trans("P", "D")
           / (trans("P", "S") + trans("P", "D")))
assert abs(negf_current("S", occ) - general * (f_s - f_d)) < 1e-10
assert abs(negf_current("D", occ) + general * (f_s - f_d)) < 1e-10
f_formula = ((trans("P", "S") * f_s + trans("P", "D") * f_d)
             / (trans("P", "S") + trans("P", "D")))
assert abs(f_p - f_formula) < 1e-10

# ---- Example inputs ----
mass = 0.08               # rough InP electron mass, in m_e
mobility = 1000.0         # rough thin-film value, cm2/Vs
length, side = 20.0, 10.0
barrier = 0.04
fermi = 0.05              # above the lowest subband edge
temperature = 300.0
bias = 0.010
gap = 1.34                # rough InP band gap
phonon = 0.043            # rough InP optical phonon energy
breakdown = 0.5           # rough InP breakdown field, MV/cm
tau = mobility * 1e-4 * mass * m_e / q_e
scatter_width = hbar / tau / q_e
kt = const.k * temperature / q_e


def mesh(refine, height, mass_ratio):
    n = 40 * refine
    a = length / n
    x = (np.arange(n) + 0.5) * a
    potential = np.where((x > 3) & (x < 7), height, 0.0)
    hopping = hbar**2 / (2 * mass_ratio * m_e * (a * 1e-9)**2) / q_e
    return n, a, x, potential, hopping, 20 * refine + refine // 2


def green_wire(energy, hopping, potential, probe_widths, drop=0.0):
    """Green functions and contact widths; drain band edge is at -drop."""
    n = len(potential)
    ham = np.diag(2 * hopping + potential).astype(complex)
    ham -= hopping * (np.eye(n, k=1) + np.eye(n, k=-1))
    phase_s = 2 * np.arcsin(np.sqrt(energy / (4 * hopping)))
    phase_d = 2 * np.arcsin(np.sqrt((energy + drop) / (4 * hopping)))
    matrix = energy[:, None, None] * np.eye(n) - ham
    matrix = matrix + 0.5j * np.diag(probe_widths)
    matrix[:, 0, 0] += hopping * np.exp(1j * phase_s)
    matrix[:, -1, -1] += hopping * np.exp(1j * phase_d)
    return (np.linalg.inv(matrix), 2 * hopping * np.sin(phase_s),
            2 * hopping * np.sin(phase_d))


def one_probe(energy, height=barrier, mass_ratio=mass, refine=1,
              strength=1.0, drop=0.0):
    n, a, x, potential, hopping, p = mesh(refine, height, mass_ratio)
    probe = np.zeros(n)
    probe[p] = strength * scatter_width * length / a
    g, w_s, w_d = green_wire(energy, hopping, potential - drop * x / length,
                             probe, drop)
    sd = w_s * w_d * abs(g[:, 0, -1])**2
    sp = w_s * probe[p] * abs(g[:, 0, p])**2
    pd = probe[p] * w_d * abs(g[:, p, -1])**2
    return sd, sp, pd, sd + sp * pd / (sp + pd)


def many_probes(energy):
    """Elastic probes on all sites, with the same summed width."""
    n, a, x, potential, hopping, p = mesh(1, barrier, mass)
    probe = np.full(n, scatter_width)
    g, w_s, w_d = green_wire(energy, hopping, potential, probe)
    between = probe[:, None] * probe[None, :] * abs(g)**2
    between[:, np.arange(n), np.arange(n)] = 0
    to_s = w_s[:, None] * probe * abs(g[:, 0, :])**2
    to_d = w_d[:, None] * probe * abs(g[:, -1, :])**2
    total = between.sum(axis=2) + to_s + to_d
    balance = total[:, :, None] * np.eye(n) - between
    filling = np.linalg.solve(balance, to_s[:, :, None])[:, :, 0]
    direct = w_s * w_d * abs(g[:, 0, -1])**2
    return direct + (to_d * filling).sum(axis=1)


def recursion_transmission(energy, shift):
    """Probe-free transmission from the wavefunction recursion."""
    n, a, x, potential, hopping, p = mesh(1, barrier, mass)
    phase = 2 * np.arcsin(np.sqrt(energy / (4 * hopping)))
    current = np.ones_like(shift, dtype=complex)
    following = current * np.exp(1j * phase)
    for site in range(n - 1, -1, -1):
        v = potential[site] + (shift if site == p else 0.0)
        previous = (2 * hopping + v - energy) / hopping * current - following
        following, current = current, previous
    incident = (following * np.exp(1j * phase) - current) / (
        2j * np.sin(phase))
    return 1 / abs(incident)**2


# ---- Phase average without any probe ----
n, a, x, potential, hopping, p_site = mesh(1, barrier, mass)
gamma_p = scatter_width * length / a
count = 2000
theta = -np.pi / 2 + np.pi * (np.arange(count) + 0.5) / count
for energy in (0.02, fermi, 0.12):
    averaged = recursion_transmission(
        energy, 0.5 * gamma_p * np.tan(theta)).mean()
    assert abs(averaged - one_probe(np.array([energy]))[3][0]) < 1e-8

# ---- Uniform wire ----
test_e = np.array([0.02, 0.05, 0.15])
lattice_width = 2 * hopping * np.sin(
    2 * np.arcsin(np.sqrt(test_e / (4 * hopping))))
for strength in (0.3, 1.0, 2.0, 8.0):
    s = strength * gamma_p / (2 * lattice_width)
    sd, sp, pd, eff = one_probe(test_e, height=0.0, strength=strength)
    assert np.allclose(sd, 1 / (1 + s)**2, atol=1e-9)
    assert np.allclose(sp, 2 * s / (1 + s)**2, atol=1e-9)
    assert np.allclose(pd, sp, atol=1e-9)
    assert np.allclose(eff, 1 / (1 + s), atol=1e-9)
velocity = np.sqrt(2 * fermi * q_e / (mass * m_e))
s_fermi = length * 1e-9 / (2 * velocity * tau)
clean = one_probe(np.array([fermi]), height=0.0)[3][0]
assert abs(clean * (1 + s_fermi) - 1) < 0.01   # finite mesh step

# ---- Thermal averages ----


def energy_grid(nodes):
    y, w = np.polynomial.legendre.leggauss(nodes)
    root = 0.5 * np.sqrt(0.9) * (y + 1)
    return root**2, np.sqrt(0.9) * w * root


grid, weight = energy_grid(160)


def average(values, e=grid, w=weight, thermal=kt):
    f = expit((fermi - e) / thermal)
    return np.sum(w * f * (1 - f) / thermal * values)


t_sd, t_sp, t_pd, t_eff = one_probe(grid)
g_elastic = average(t_eff)
fine_e, fine_w = energy_grid(320)
assert abs(average(one_probe(fine_e)[3], fine_e, fine_w) - g_elastic) < 1e-7
m_sd, m_sp, m_pd = average(t_sd), average(t_sp), average(t_pd)
g_inelastic = m_sd + m_sp * m_pd / (m_sp + m_pd)


def solved_inelastic(voltage):
    occ_s = expit((fermi + voltage / 2 - grid) / kt)
    occ_d = expit((fermi - voltage / 2 - grid) / kt)

    def occ_p(offset):
        return expit((fermi + offset - grid) / kt)

    def imbalance(offset):
        f = occ_p(offset)
        return np.sum(weight * (t_sp * (f - occ_s) + t_pd * (f - occ_d)))

    offset = brentq(imbalance, -abs(voltage), abs(voltage), xtol=1e-17)
    flow = t_sd * (occ_s - occ_d) + t_sp * (occ_s - occ_p(offset))
    return np.sum(weight * flow) / voltage


# Averaging both bias signs removes the rectified part.
solved = 0.5 * (solved_inelastic(1e-5) + solved_inelastic(-1e-5))
assert abs(solved / g_inelastic - 1) < 1e-5
ratio = t_sp / (t_sp + t_pd)
m_sum = average(t_sp + t_pd)
mean_ratio = average((t_sp + t_pd) * ratio) / m_sum
variance = average((t_sp + t_pd) * (ratio - mean_ratio)**2) / m_sum
assert solved > g_elastic
assert abs((solved - g_elastic) - m_sum * variance) < 1e-6

# ---- Effects outside the one-probe model ----
g_many = average(many_probes(grid))
g_fine = average(one_probe(grid, refine=3)[3])
assert abs(g_fine / g_elastic - 1) < 0.02
unit_level = (hbar * np.pi / (side * 1e-9))**2 / (2 * mass * m_e) / q_e
alpha = (1 - mass)**2 / gap
mass_factor = 1 + 2 * alpha * (2 * unit_level + fermi)
g_heavy = average(one_probe(grid, mass_ratio=mass * mass_factor)[3])
g_high = average(one_probe(grid, height=barrier + 0.01)[3])
g_hot = average(t_eff, thermal=const.k * 350 / q_e)
subband = 3 * unit_level
upper_share = 2 * expit((fermi - subband) / kt) / expit(fermi / kt)
biased = one_probe(grid, drop=bias)[3]
window = expit((fermi - grid) / kt) - expit((fermi - bias - grid) / kt)
current_biased = G_UNIT * np.sum(weight * biased * window)
current_linear = G_UNIT * g_elastic * bias
field = bias / (length * 1e-7) / 1e6


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def change(label, value):
    print(f"{label}: {100 * (value / g_elastic - 1):+.2f} %")


sd, sp, pd, eff = [v[0] for v in one_probe(np.array([fermi]))]
show("InP mass (rough)", mass, "m_e")
show("mobility (rough)", mobility, "cm2/Vs")
show("temperature", temperature, "K")
show("channel length", length, "nm")
show("side of square section", side, "nm")
show("barrier height", barrier, "eV")
show("barrier width", np.sum(potential > 0) * a, "nm")
show("probe position from source end", x[p_site], "nm")
show("Fermi level above subband edge", fermi, "eV")
show("thermal energy kT", kt, "eV")
show("mesh step", a, "nm")
show("scattering time tau", tau * 1e15, "fs")
show("hbar/tau", scatter_width, "eV")
show("probe width Gamma_P on its site", gamma_p, "eV")
show("velocity at Fermi level", velocity, "m/s")
show("s = L/(2 v tau)", s_fermi)
show("uniform wire 1/(1+s)", 1 / (1 + s_fermi))
show("uniform wire T_eff on mesh", clean)
show("with barrier, no probe: T",
     recursion_transmission(fermi, np.zeros(1))[0])
show("with barrier and probe: T_SD", sd)
show("T_SP", sp)
show("T_PD", pd)
show("sequential term", sp * pd / (sp + pd))
show("T_eff", eff)
show("probe position between f_D=0 and f_S=1", sp / (sp + pd))
show("thermal average <T_SD>", m_sd)
show("thermal average <T_SP>", m_sp)
show("thermal average <T_PD>", m_pd)
show("elastic probe <T_eff>", g_elastic, digits=5)
show("inelastic probe, averaged formula", g_inelastic, digits=5)
show("inelastic probe, solved directly", solved, digits=5)
show("weighted variance of r", variance)
show("conductance quantum 2e^2/h", G_UNIT * 1e6, "uS")
show("elastic-probe conductance", G_UNIT * g_elastic * 1e6, "uS")
show("elastic-probe resistance", 1e-3 / (G_UNIT * g_elastic), "kOhm")
show("inelastic-probe conductance", G_UNIT * g_inelastic * 1e6, "uS")
show("bias", bias * 1e3, "mV")
show("linear current", current_linear * 1e6, "uA")
show("current with linear potential drop", current_biased * 1e6, "uA")
change("conductance change, inelastic probe", g_inelastic)
change("conductance change, 40 distributed probes", g_many)
change("conductance change, mesh three times finer", g_fine)
show("nonparabolic mass factor", mass_factor)
change("conductance change, nonparabolic mass", g_heavy)
change("conductance change, barrier higher by 0.01 eV", g_high)
change("conductance change, 350 K at fixed tau and Fermi level", g_hot)
show("second subband above first (parabolic)", subband, "eV")
show("ballistic weight of second subbands / first (parabolic)", 100 * upper_share, "%")
show("optical phonon energy (rough) / kT", phonon / kt)
show("mean field", field, "MV/cm")
show("mean field / breakdown field (rough)", field / breakdown)
print("finished without a failed check")
```

Running it gives:

```
InP mass (rough): 0.08 m_e
mobility (rough): 1000 cm2/Vs
temperature: 300 K
channel length: 20 nm
side of square section: 10 nm
barrier height: 0.04 eV
barrier width: 4 nm
probe position from source end: 10.25 nm
Fermi level above subband edge: 0.05 eV
thermal energy kT: 0.02585 eV
mesh step: 0.5 nm
scattering time tau: 45.49 fs
hbar/tau: 0.01447 eV
probe width Gamma_P on its site: 0.5788 eV
velocity at Fermi level: 4.689e+05 m/s
s = L/(2 v tau): 0.4689
uniform wire 1/(1+s): 0.6808
uniform wire T_eff on mesh: 0.6801
with barrier, no probe: T: 0.8052
with barrier and probe: T_SD: 0.3365
T_SP: 0.3166
T_PD: 0.5763
sequential term: 0.2044
T_eff: 0.5409
probe position between f_D=0 and f_S=1: 0.3546
thermal average <T_SD>: 0.3217
thermal average <T_SP>: 0.2637
thermal average <T_PD>: 0.4468
elastic probe <T_eff>: 0.46798
inelastic probe, averaged formula: 0.48754
inelastic probe, solved directly: 0.48754
weighted variance of r: 0.02752
conductance quantum 2e^2/h: 77.48 uS
elastic-probe conductance: 36.26 uS
elastic-probe resistance: 27.58 kOhm
inelastic-probe conductance: 37.77 uS
bias: 10 mV
linear current: 0.3626 uA
current with linear potential drop: 0.3545 uA
conductance change, inelastic probe: +4.18 %
conductance change, 40 distributed probes: +2.09 %
conductance change, mesh three times finer: +0.16 %
nonparabolic mass factor: 1.182
conductance change, nonparabolic mass: -3.00 %
conductance change, barrier higher by 0.01 eV: -9.82 %
conductance change, 350 K at fixed tau and Fermi level: -1.84 %
second subband above first (parabolic): 0.141 eV
ballistic weight of second subbands / first (parabolic): 6.578 %
optical phonon energy (rough) / kT: 1.663
mean field: 0.005 MV/cm
mean field / breakdown field (rough): 0.01
finished without a failed check
```
